**Diamagnetic shift of the lowest subband of a thin film**

The program tests the orbital shift of the subband minimum, ΔE = e²B² Var(z)/(2m), where B is the in-plane field, m the effective mass and Var(z) the variance of the electron's position across the film. For hard walls a distance L apart, Var(z) = L²(1/12 − 1/(2π²)). With L = 5 nm, m = 0.2 mₑ and B = 10 T the formula gives 35.916 µeV, and finite-difference diagonalization gives 35.913 µeV. The program asserts this agreement, the fourth-power growth with B of the small remainder, and the reduction of kinetic energy at finite wave number. It also asserts that setting k = 0 with the origin at a wall gives about 311 µeV, which is not the shift of the minimum. Further assertions cover a gate field, finite barriers, anisotropic mass and a nonparabolic band. The output also lists the Zeeman energy, thermal energy and collision broadening, all of which are much larger than the shift for the rough tin oxide channel values used.

## Numerical verification

```python
"""Diamagnetic shift of the lowest subband of a thin film in an in-plane field.

Result under test: the subband minimum rises by
    shift = e^2 B^2 Var(z) / (2 m),  Var(z) = L^2 (1/12 - 1/(2 pi^2)),
for hard walls a distance L apart, to order B^2, spin left out.
B: field along y; z: position across the film, from its middle;
k: wave number along x; m: effective mass; Var(z): variance of z in the
lowest state. Working units: eV, nm, tesla. The independent road is the
diagonalization of p_z^2/2m + V(z) + (hbar k + e B z)^2/2m on a grid.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

e, hbar, m_e = const.e, const.hbar, const.m_e
pi = np.pi
KIN = hbar**2 / (2 * m_e) / e * 1e18      # hbar^2/(2 m_e) in eV nm^2
WIDTH, MASS, FIELD = 5.0, 0.2, 10.0       # nm, electron masses, tesla
CELLS = 500                               # grid cells across the film


def inverse_length_squared(B):
    """e B / hbar in nm^-2."""
    return e * B / hbar * 1e-18


def lowest_state(k=0.0, B=0.0, slope=0.0, barrier=0.0, mx=MASS, mz=MASS):
    """Energy (eV), grid (nm) and probabilities of the lowest state.
    slope: gate force in eV/nm; barrier: wall height in eV, 0 = hard wall.
    With a finite barrier the step lies midway between grid points."""
    h = WIDTH / CELLS
    pad = 400.5 * h if barrier else 0.0
    half = WIDTH / 2 + pad
    intervals = int(round(2 * half / h))
    z = -half + h * np.arange(1, intervals)
    potential = slope * z + barrier * (np.abs(z) > WIDTH / 2)
    potential = potential + KIN / mx * (k + inverse_length_squared(B) * z)**2
    hop = KIN / mz / h**2
    energy, vector = eigh_tridiagonal(
        2 * hop + potential, -hop * np.ones(len(z) - 1),
        select="i", select_range=(0, 0))
    return energy[0], z, vector[:, 0]**2


def moments(z, probability):
    mean = np.sum(z * probability)
    return mean, np.sum((z - mean)**2 * probability)


def shift_formula(variance, B=FIELD, mx=MASS):
    """e^2 B^2 variance / (2 m) in eV, variance in nm^2."""
    return e * B**2 * variance * 1e-18 / (2 * mx * m_e)


# Hard-wall film: variance, shift, and the size of the next order
variance = WIDTH**2 * (1 / 12 - 1 / (2 * pi**2))
variance_quad = quad(lambda z: z**2 * 2 / WIDTH * np.cos(pi * z / WIDTH)**2,
                     -WIDTH / 2, WIDTH / 2)[0]
assert abs(variance_quad / variance - 1) < 1e-9
shift = shift_formula(variance)
E1 = KIN / MASS * (pi / WIDTH)**2
base = lowest_state()[0]
assert abs(base / E1 - 1) < 1e-4
shift_grid = lowest_state(B=FIELD)[0] - base
assert abs(shift_grid / shift - 1) < 3e-4
residual = [lowest_state(B=b)[0] - base - shift_formula(variance, b)
            for b in (40.0, 80.0)]
assert residual[0] < 0 and abs(residual[1] / residual[0] / 16 - 1) < 0.03
beta = inverse_length_squared(FIELD)
mag_length = beta**-0.5
cyclotron = hbar * e * FIELD / (MASS * m_e) / e
assert abs(0.5 * cyclotron * variance / mag_length**2 / shift - 1) < 1e-9

# Trap: k = 0 with z measured from one wall is not the subband minimum
wall_value = shift_formula(WIDTH**2 * (1 / 3 - 1 / (2 * pi**2)))
wall_grid = lowest_state(k=beta * WIDTH / 2, B=FIELD)[0] - base
assert abs(wall_grid / wall_value - 1) < 3e-3

# Finite k: lowering of the kinetic energy along x
density = 3e12                            # per cm^2, rough
k_fermi = np.sqrt(2 * pi * density * 1e-14)
E_fermi = KIN / MASS * k_fermi**2
reduction = (15 - pi**2) / (12 * pi**4) * (WIDTH / mag_length)**4
E_moving = lowest_state(k=k_fermi, B=FIELD)[0]
reduction_grid = 1 - (E_moving - base - shift_grid) / E_fermi
assert abs(reduction_grid / reduction - 1) < 0.01
q = pi / WIDTH


def response(z):
    """Solution g of -g'' - q^2 g = z cos(qz), zero at both walls."""
    return (-z * np.cos(q * z) / (4 * q**2) - z**2 * np.sin(q * z) / (4 * q)
            + WIDTH**2 * np.sin(q * z) / (16 * q))


overlap = quad(lambda z: 2 / WIDTH * z * np.cos(q * z) * response(z),
               -WIDTH / 2, WIDTH / 2)[0]
assert abs(2 * overlap / ((15 - pi**2) / (24 * pi**4) * WIDTH**4) - 1) < 1e-8

# Mass anisotropy: in the flat hard-wall film only the in-plane mass across
# the field matters; in a gate field the confinement mass also enters, via Var(z)
MASS_ALT = 0.3
shift_mz = lowest_state(B=FIELD, mz=MASS_ALT)[0] - lowest_state(mz=MASS_ALT)[0]
assert abs(shift_mz / shift - 1) < 3e-4
shift_mx = lowest_state(B=FIELD, mx=MASS_ALT)[0] - base
assert abs(shift_mx / shift_formula(variance, mx=MASS_ALT) - 1) < 3e-4

# Finite barriers on both sides
BARRIER = 3.0                             # eV, rough
E_bar, z_bar, p_bar = lowest_state(barrier=BARRIER)


def matching(k):
    kappa = np.sqrt(BARRIER * MASS / KIN - k**2)
    return k * np.sin(k * WIDTH / 2) - kappa * np.cos(k * WIDTH / 2)


k_in = brentq(matching, 1e-6, pi / WIDTH)
assert abs(KIN / MASS * k_in**2 / E_bar - 1) < 1e-3
decay = 1 / np.sqrt(BARRIER * MASS / KIN - k_in**2)
var_bar = moments(z_bar, p_bar)[1]
shift_bar = lowest_state(B=FIELD, barrier=BARRIER)[0] - E_bar
assert abs(shift_bar / shift_formula(var_bar) - 1) < 1e-3
width_eff = WIDTH + 2 * decay
assert abs(var_bar / (variance * (width_eff / WIDTH)**2) - 1) < 0.03

# Gate field: asymmetric film, minimum searched over k
PERMITTIVITY = 10.0                       # relative, rough
gate_field = e * density * 1e4 / (const.epsilon_0 * PERMITTIVITY)   # V/m
slope = gate_field * 1e-9                 # eV/nm
E_gate, z_gate, p_gate = lowest_state(slope=slope)
mean_gate, var_gate = moments(z_gate, p_gate)
best = minimize_scalar(lambda k: lowest_state(k, FIELD, slope)[0],
                       bounds=(-0.05, 0.05), method="bounded",
                       options={"xatol": 1e-7})
shift_gate = best.fun - E_gate
assert abs(shift_gate / shift_formula(var_gate) - 1) < 1e-3
assert abs(best.x / (-beta * mean_gate) - 1) < 0.01

# Nonparabolic band E (1 + alpha E) = gamma
ALPHA = 0.5                               # per eV, rough


def band_energy(gamma):
    return (np.sqrt(1 + 4 * ALPHA * gamma) - 1) / (2 * ALPHA)


shift_nonpar = band_energy(base + shift_grid) - band_energy(base)
assert abs(shift_nonpar * (1 + 2 * ALPHA * band_energy(E1)) / shift - 1) < 1e-3

# Other scales
G_FACTOR, MOBILITY, TEMPERATURE = 2.0, 50.0, 300.0   # g, cm^2/Vs, K
bohr_magneton = const.physical_constants["Bohr magneton in eV/T"][0]
zeeman_half = 0.5 * G_FACTOR * bohr_magneton * FIELD
scatter_time = MASS * m_e * MOBILITY * 1e-4 / e
broadening = hbar / scatter_time / e
thermal = const.k * TEMPERATURE / e
thinning = WIDTH * shift / (2 * E1)
E1_thinner = KIN / MASS * (pi / (WIDTH - thinning))**2
assert abs((E1_thinner - E1) / shift - 1) < 1e-2
hartree = const.physical_constants["Hartree energy in eV"][0]

u = 1e6
print(f"film width: {WIDTH:.1f} nm")
print(f"effective mass: {MASS:.1f} m_e")
print(f"in-plane field: {FIELD:.0f} T")
print(f"magnetic length: {mag_length:.3f} nm")
print(f"cyclotron energy: {cyclotron*1e3:.3f} meV")
print(f"Var(z)/L^2: {variance/WIDTH**2:.6f}")
print(f"Var(z): {variance:.4f} nm^2")
print(f"rms spread of z: {variance**0.5:.4f} nm")
print(f"e^2 B^2/(2m): {shift_formula(1.0)*u:.3f} ueV/nm^2")
print(f"SHIFT, formula: {shift*u:.3f} ueV")
print(f"SHIFT, formula: {shift/hartree:.3e} hartree")
print(f"shift, diagonalization: {shift_grid*u:.3f} ueV")
print(f"diagonalization minus formula: {(shift_grid/shift-1)*100:.4f} %")
print(f"residual ratio, 80 T over 40 T: {residual[1]/residual[0]:.2f}")
print(f"k=0 value, z from a wall: {wall_value*u:.1f} ueV")
print(f"confinement energy E1: {E1*1e3:.2f} meV")
print(f"spacing E2-E1: {3*E1*1e3:.1f} meV")
print(f"electron density: {density:.1e} cm^-2")
print(f"Fermi wave number: {k_fermi:.4f} nm^-1")
print(f"Fermi energy above minimum: {E_fermi*1e3:.2f} meV")
print(f"kinetic reduction, formula: {reduction:.3e}")
print(f"kinetic reduction, grid: {reduction_grid:.3e}")
print(f"lowering at Fermi k along x: {reduction*E_fermi*u:.1f} ueV")
print(f"shift, confinement mass {MASS_ALT}: {shift_mz*u:.2f} ueV")
print(f"shift, in-plane mass {MASS_ALT}: {shift_mx*u:.2f} ueV")
print(f"barrier height: {BARRIER:.1f} eV")
print(f"decay length in barrier: {decay:.3f} nm")
print(f"effective width L+2/kappa: {width_eff:.3f} nm")
print(f"Var(z), finite barrier: {var_bar:.4f} nm^2")
print(f"shift, finite barrier: {shift_bar*u:.2f} ueV")
print(f"relative permittivity: {PERMITTIVITY:.0f}")
print(f"gate-side field: {gate_field*1e-8:.3f} MV/cm")
print(f"mean z in gate field: {mean_gate:.3f} nm")
print(f"Var(z) in gate field: {var_gate:.4f} nm^2")
print(f"k at minimum in gate field: {best.x:.5f} nm^-1")
print(f"shift in gate field: {shift_gate*u:.2f} ueV")
print(f"nonparabolicity alpha: {ALPHA:.1f} per eV")
print(f"shift, nonparabolic band: {shift_nonpar*u:.2f} ueV")
print(f"g factor: {G_FACTOR:.0f}")
print(f"Zeeman energy, each branch +/-: {zeeman_half*u:.1f} ueV")
print(f"lower spin branch, net move: {(shift-zeeman_half)*u:.1f} ueV")
print(f"temperature of use: {TEMPERATURE:.0f} K")
print(f"thermal energy kT: {thermal*1e3:.2f} meV")
print(f"mobility: {MOBILITY:.0f} cm^2/Vs")
print(f"scattering time: {scatter_time*1e15:.2f} fs")
print(f"broadening hbar/tau: {broadening*1e3:.1f} meV")
print(f"thinning that mimics the shift: {thinning*1e3:.2f} pm")
print("done: every assertion held")
```

Output:

```
film width: 5.0 nm
effective mass: 0.2 m_e
in-plane field: 10 T
magnetic length: 8.113 nm
cyclotron energy: 5.788 meV
Var(z)/L^2: 0.032673
Var(z): 0.8168 nm^2
rms spread of z: 0.9038 nm
e^2 B^2/(2m): 43.971 ueV/nm^2
SHIFT, formula: 35.916 ueV
SHIFT, formula: 1.320e-06 hartree
shift, diagonalization: 35.913 ueV
diagonalization minus formula: -0.0082 %
residual ratio, 80 T over 40 T: 15.93
k=0 value, z from a wall: 310.7 ueV
confinement energy E1: 75.21 meV
spacing E2-E1: 225.6 meV
electron density: 3.0e+12 cm^-2
Fermi wave number: 0.4342 nm^-1
Fermi energy above minimum: 35.91 meV
kinetic reduction, formula: 6.332e-04
kinetic reduction, grid: 6.329e-04
lowering at Fermi k along x: 22.7 ueV
shift, confinement mass 0.3: 35.91 ueV
shift, in-plane mass 0.3: 23.94 ueV
barrier height: 3.0 eV
decay length in barrier: 0.255 nm
effective width L+2/kappa: 5.509 nm
Var(z), finite barrier: 0.9947 nm^2
shift, finite barrier: 43.73 ueV
relative permittivity: 10
gate-side field: 0.543 MV/cm
mean z in gate field: -0.372 nm
Var(z) in gate field: 0.7553 nm^2
k at minimum in gate field: 0.00566 nm^-1
shift in gate field: 33.21 ueV
nonparabolicity alpha: 0.5 per eV
shift, nonparabolic band: 33.48 ueV
g factor: 2
Zeeman energy, each branch +/-: 578.8 ueV
lower spin branch, net move: -542.9 ueV
temperature of use: 300 K
thermal energy kT: 25.85 meV
mobility: 50 cm^2/Vs
scattering time: 5.69 fs
broadening hbar/tau: 115.8 meV
thinning that mimics the shift: 1.19 pm
done: every assertion held
```
